Dear Marta,

The radius of a skyrmion in a model of your Pt/Co/Ru synthetic antiferromagnet can be found with a single coordinate. If the domain wall around the core keeps the shape of a straight wall, the zero-field radius in the thin-wall model is
\begin{equation}
R=\frac{\Delta_0}{\sqrt{2(1-D/D_c)}},\qquad \Delta_0=\sqrt{A/K},\qquad D_c=\frac{4\sqrt{AK}}{\pi},
\label{law}
\end{equation}
where $A$ is the exchange stiffness, $K$ the uniaxial anisotropy and $D$ the interfacial Dzyaloshinskii--Moriya constant (DMI). The radius diverges as $D$ approaches $D_c$ from below. I derive this first, then free the wall width, and finally free the whole wall profile. The last step keeps $D_c$ and the square root but changes the prefactor.

\section*{Two layers, one energy}

Take two identical magnetic layers of thickness $t_L$, stacked in the same order, so that $D$ has the same sign and size in both. The magnetisation direction $\mathbf m$ is a unit vector, uniform through each layer. The energy of one layer at zero field is
\begin{equation}
F[\mathbf m]=t_L\int d^2r\,\Big\{A\sum_{i=x,y}|\partial_i\mathbf m|^2+K(1-m_z^2)+D\big[m_z\nabla\!\cdot\mathbf m-(\mathbf m\cdot\nabla)m_z\big]\Big\}.
\label{film}
\end{equation}
The uniform perpendicular state has $F=0$. I take $A$, $K$ and $D$ positive; reversing the sign of $D$ together with the in-plane part of $\mathbf m$ leaves $F$ unchanged. The local part of the magnetostatic energy is counted in $K$, and its nonlocal part is left out of the model.

The spacer adds an antiferromagnetic coupling $J>0$ per area. Measured from perfect antiparallel order, the total is
\begin{equation}
E=F[\mathbf m_1]+F[\mathbf m_2]+J\int d^2r\,(1+\mathbf m_1\cdot\mathbf m_2).
\label{saf}
\end{equation}
Every term of $F$ is quadratic in $\mathbf m$ up to a constant, so $F[-\mathbf m]=F[\mathbf m]$. Let $\mathbf m^*$ minimise $F$ within some family of skyrmions, and give the second layer the reversed family. The pair $(\mathbf m^*,-\mathbf m^*)$ then makes each of the three terms in (\ref{saf}) as small as it can be. It therefore minimises the sum, whatever the size of $J$. The radius is that of one layer, and the energy is that of one layer with the total magnetic thickness $t=2t_L$.

For numbers I use assumed model parameters: $A=$ 60 meV/nm, $K=$ 2.4 meV/nm$^3$ and $t_L=$ 1 nm. They give $\Delta_0=$ 5.00 nm and $D_c=$ 15.3 meV/nm$^2$, which is 2.45 mJ/m$^2$. All radii and energies below belong to this model.

\section*{From a disc to a ring}

Let the core point down and the surroundings up. With polar angle $\theta(r)$ and radial in-plane component $\sin\theta$, we have $\theta(0)=\pi$ and $\theta(\infty)=0$. Equation (\ref{film}) becomes, for the pair of layers,
\begin{equation}
\frac{E}{2\pi t}=\int_0^\infty r\,dr\left\{A\left[\theta'^2+\frac{\sin^2\theta}{r^2}\right]+K\sin^2\theta+D\left[\theta'+\frac{\sin\theta\cos\theta}{r}\right]\right\}.
\label{radial}
\end{equation}
Since $\theta$ falls with $r$, a positive $D$ lowers the energy through the term $D\theta'$.

Now insert a wall of width parameter $w$ centred at $R$,
\begin{equation}
\theta(r)=2\arctan e^{-x/w},\qquad x=r-R,
\end{equation}
for which $\sin\theta=\mathrm{sech}(x/w)$, $\cos\theta=\tanh(x/w)$ and $\theta'=-\mathrm{sech}(x/w)/w$. The radius $R$ is thus the circle on which $m_z=0$. Four integrals over the whole line are needed:
\begin{equation}
\int\theta'^2dx=\frac2w,\quad \int\sin^2\theta\,dx=2w,\quad \int\theta'dx=-\pi,\quad \int\sin\theta\cos\theta\,dx=0.
\end{equation}

The thin-wall model extends the integrals to $x=-\infty$ and replaces $1/r$ by $1/R$ in the curvature term. The factor $r=R+x$ in the other terms needs no such replacement, because $x$ multiplies even functions and drops out. The result is
\begin{equation}
E(R,w)=2\pi t\left[\frac{2AR}{w}+2KRw+\frac{2Aw}{R}-\pi DR\right].
\label{ring}
\end{equation}
The first, second and fourth terms are proportional to the length of the wall. The third is the price of bending it: the in-plane component turns through a full circle along the ring, and it turns faster on a smaller ring.

You can check the reduction against the disc integral (\ref{radial}). A profile that is regular at the centre is $\tan(\theta/2)=\sinh(R/w)/\sinh(r/w)$. For $w=\Delta_0$, $R/\Delta_0=$ 10 and an assumed $D$ of 15 meV/nm$^2$, the disc integral gives $E/(2\pi At)=$ 0.9318, and (\ref{ring}) gives 0.9301.

\section*{The one-coordinate model}

A straight wall costs $2(A/w+Kw)$ per unit length and thickness before DMI is added. This is smallest at $w=\Delta_0$, where it equals $4\sqrt{AK}$. Freeze the width at that value. The only coordinate left is $R$, with energy
\begin{equation}
E(R)=2\pi Rt\,(4\sqrt{AK}-\pi D)+\frac{4\pi At\Delta_0}{R}.
\label{one}
\end{equation}

The bracket is the line energy of the wall, and it vanishes at $D_c$. For $D<D_c$ the first term pulls the ring inwards and the second pushes it outwards. Setting the derivative to zero gives
\begin{equation}
R^2=A\,\frac{2\Delta_0}{4\sqrt{AK}-\pi D}=\frac{\Delta_0^2}{2(1-D/D_c)},
\end{equation}
where the last step uses $A/\sqrt{AK}=\Delta_0$. This is (\ref{law}), obtained from (\ref{one}) without further approximation. The second derivative $8\pi At\Delta_0/R^3$ is positive, so the stationary point is a minimum.

At the minimum the two terms of (\ref{one}) are equal, and their sum is
\begin{equation}
E_{\min}=\frac{8\pi At\Delta_0}{R}=8\pi At\sqrt{2(1-D/D_c)}.
\label{emin}
\end{equation}
This energy is positive, so the skyrmion lies above the uniform state for every $D<D_c$. It tends to zero at $D_c$ while the radius diverges. At or beyond $D_c$ both terms fall as $R$ grows, or the first is zero, and the ring has no equilibrium radius.

At an assumed $D=$ 14 meV/nm$^2$, or $D/D_c=$ 0.916, the model gives $R=$ 12.2 nm and $E_{\min}=$ 1230 meV for the two layers together.

\section*{Freeing the width}

A curved wall need not have the width of a straight one. To see what this changes, measure lengths in $\Delta_0$ and energy in $2\pi At$, and write
\begin{equation}
\rho=\frac R{\Delta_0},\qquad \omega=\frac w{\Delta_0},\qquad d=\frac D{D_c},\qquad \varepsilon=\frac{E}{2\pi At}.
\end{equation}
Equation (\ref{ring}) turns into
\begin{equation}
\varepsilon(\rho,\omega)=\frac{2\rho}{\omega}+2\omega\left(\rho+\frac1\rho\right)-4d\rho.
\end{equation}
At fixed $\rho$ the best width satisfies $\omega^2=\rho^2/(\rho^2+1)$. The wall of a small ring is therefore narrower than a straight wall. Substituting this width leaves
\begin{equation}
\varepsilon(\rho)=4\left(\sqrt{\rho^2+1}-d\rho\right).
\label{hyper}
\end{equation}
This function is convex, and for $0<d<1$ its minimum lies where $\rho/\sqrt{\rho^2+1}=d$. The two-coordinate model is thus solved by
\begin{equation}
R=\Delta_0\frac{d}{\sqrt{1-d^2}},\qquad w=d\,\Delta_0,\qquad E_{\min}=8\pi At\sqrt{1-d^2}.
\label{two}
\end{equation}
The energy can again be written as $8\pi Atw/R$, now with the relaxed width.

To compare with (\ref{law}), divide the two radii:
\begin{equation}
\frac{R_{\rm two}}{R_{\rm one}}=d\sqrt{\frac{2}{1+d}}.
\end{equation}
The ratio is below one for $d<1$ and tends to one at $D_c$. The square-root law is the leading term of (\ref{two}). The same follows from (\ref{hyper}): for large $\rho$, $\sqrt{\rho^2+1}$ becomes $\rho+1/(2\rho)$, and (\ref{one}) returns.

The table sets the models side by side for three assumed values of $D$. Subscripts count the free coordinates.

\begin{center}
\begin{tabular}{cccccc}
$D$ (meV/nm$^2$) & $D/D_c$ & $R_{\rm one}$ (nm) & $R_{\rm two}$ (nm) & $E_{\rm one}$ (meV) & $E_{\rm two}$ (meV)\\
\hline
12 & 0.785 & 7.63 & 6.34 & 1976 & 1867\\
14 & 0.916 & 12.2 & 11.4 & 1234 & 1208\\
15 & 0.982 & 26.2 & 25.8 & 576.2 & 573.6
\end{tabular}
\end{center}

The second energy is the lower one in each row, as it must be when the same energy is minimised over one more coordinate.

\section*{Freeing the whole profile}

Width is one way for a wall to deform. It can also become lopsided, with its inner half different from its outer half. This response contributes to the energy at order $1/\rho$, the same order as the bending term, so it survives in the limit of large radius.

Set $\xi=x/\Delta_0$ and let primes now mean $d/d\xi$. Expand (\ref{radial}) in the curvature around the straight wall $\theta_0=2\arctan e^{-\xi}$, writing $\theta=\theta_0+\phi(\xi)/\rho$. Near the minimum $1-d$ is of order $1/\rho^2$, so $d=1$ may be used in the terms that contain $\phi$. Up to order $1/\rho$,
\begin{equation}
\varepsilon=4(1-d)\rho+\frac1\rho\left[2+\int\phi\,L\phi\,d\xi+2\int h\,\phi\,d\xi\right],
\label{expand}
\end{equation}
with
\begin{equation}
L=-\frac{d^2}{d\xi^2}+1-2\,\mathrm{sech}^2\xi,\qquad h=\mathrm{sech}\,\xi-\frac4\pi\,\mathrm{sech}^2\xi.
\end{equation}
Here $L$ is the stiffness of the straight wall. The force $h$ has two sources: the first part comes from exchange on a curved wall, the second from DMI.

The operator $L$ has one bound state, $\mathrm{sech}\,\xi$, with eigenvalue zero. It shifts the wall rigidly, so I take $\phi$ orthogonal to it and let $\rho$ carry the shift. The force does not excite this state, because $\int h\,\mathrm{sech}\,\xi\,d\xi=2-(4/\pi)(\pi/2)=0$. The remaining states are
\begin{equation}
\psi_k=\frac{(\tanh\xi-ik)\,e^{ik\xi}}{\sqrt{2\pi(1+k^2)}},\qquad L\psi_k=(1+k^2)\psi_k.
\end{equation}
The overlap of $h$ with $\psi_k$ has the squared modulus
\begin{equation}
\left|\int h\,\psi_k\,d\xi\right|^2=\frac{4k^4}{2\pi(1+k^2)\sinh^2(\pi k/2)}.
\end{equation}
Minimising (\ref{expand}) over $\phi$ gives $L\phi=-h$ and lowers the bracket to $2-I$, where
\begin{equation}
I=\int h\,L^{-1}h\,d\xi=\frac4\pi\int_0^\infty\frac{k^4\,dk}{(1+k^2)^2\sinh^2(\pi k/2)}=\text{0.0790}.
\end{equation}
The leading radius of a free axisymmetric profile is then
\begin{equation}
R_{\rm free}=q\,\frac{\Delta_0}{\sqrt{2(1-D/D_c)}},\qquad q=\sqrt{1-I/2}=\text{0.9800}.
\label{free}
\end{equation}

The minimum energy is reduced by the same factor $q$ at given $D$. So $D_c$ and the exponent $-1/2$ are those of the one-coordinate model, while the prefactor is smaller by 2.0\%. Freeing the width did not reveal this. A change of width is an odd function, $\xi\,\mathrm{sech}\,\xi$, and the force $h$ is even, so the two do not couple at this order.

\section*{What a measured radius tells you}

Equation (\ref{law}) can be read backwards:
\begin{equation}
\frac D{D_c}=1-\frac{\Delta_0^2}{2R^2}.
\end{equation}
For a made-up reading of $R=$ 20 nm, the one-coordinate model gives $D/D_c=$ 0.9688. The two-coordinate model has the inverse $D/D_c=R/\sqrt{R^2+\Delta_0^2}$ and gives 0.9701. The leading free-profile law (\ref{free}) gives 0.9700.

The opposite direction is much more sensitive. Differentiating (\ref{law}) at fixed $A$ and $K$ yields
\begin{equation}
\frac{dR}{R}=\frac{D}{2(D_c-D)}\,\frac{dD}{D}.
\end{equation}
At $D=$ 14 meV/nm$^2$ the factor in front of $dD/D$ is 5.47; at 15 meV/nm$^2$ it is 26.9. A small difference in $D$ between two places on a film therefore appears as a larger relative difference in radius, and the factor diverges at $D_c$.

Thermal breathing follows from the same energy. The curvature of (\ref{one}) at its minimum is $E_{\min}/R^2$. Suppose the radius has a Boltzmann distribution with uniform weight in $R$, and that $k_BT$ is small enough against $E_{\min}$ to keep the quadratic term alone. The standard deviation is then
\begin{equation}
\delta R=R\sqrt{\frac{k_BT}{E_{\min}}}.
\end{equation}
With the assumed parameters taken to hold at 300 K, this is 1.77 nm at $D=$ 14 meV/nm$^2$. Because $E_{\min}$ doubles when a second identical layer is locked to the first, the relative spread of the pair is smaller than that of a single layer by the factor $1/\sqrt2$, while the mean radius in this quadratic treatment stays the same.

Yours,

Jonas